Remote-Phonon Mobility on an Energy Ladder: The Cost of Dropping In-Scattering

An electron in a thin silicon channel feels the lattice vibrations of the gate insulator across a thin oxide interlayer. The vibrating ions produce a potential that decays into the channel as exp(−qz) for in-plane wave number q, which favours small momentum transfers. An electron can therefore exchange a phonon and leave in nearly its old direction. If the phonon energy is also small beside the electron's own, such an event counts fully in the scattering rate but hardly reduces the current. How wrong is a mobility computed from the scattering rate alone?

**The naive scheme**

Take one isotropic parabolic subband with mass m, sheet density n and temperature T. A weak field F along x exerts the force −eF. Write the steady distribution as

f + eF v cosθ τ(E) f′,

where f(E) is the Fermi function, f′ = df/dE, v is the speed and θ is the angle from x. The naive scheme sets τ = 1/Γ, where Γ is the rate at which a small excess occupation of one state decays while all other states stay in equilibrium. Without Pauli blocking this is the total out-scattering rate. With it, Γ is that rate divided by 1−f, because an extra electron also blocks arrivals. What the naive scheme discards appears when the collision integral is linearised.

Consider a state of energy E and one of energy E + ħω, marked by a prime on k, v, θ, τ and φ and by f₊ for its occupation. With N the phonon occupation and W the golden-rule strength, the net upward flow is

J = W[N g(1−g₊) − (N+1)g₊(1−g)],

where g and g₊ are the actual occupations. Since f/(1−f) = exp[−(E−E_F)/kT] and N/(N+1) = exp(−ħω/kT), the two equilibrium terms are equal:

N f(1−f₊) = (N+1) f₊(1−f).

Set g = f + f(1−f)φ, and likewise for g₊. To first order the first term changes by the factor (1−f)φ − f₊φ′, the second by (1−f₊)φ′ − fφ. Their difference is φ − φ′, so

δJ = W N f(1−f₊)(φ−φ′).

Because f′ = −f(1−f)/kT, our distribution means φ = −eF v cosθ τ/kT. The steady state requires −eF v cosθ f′ to equal the collision integral. Dividing by f(1−f) and by eF/kT gives

v cosθ = Σ W N [(1−f₊)/(1−f)] (v cosθ τ − v′ cosθ′ τ′) + downward terms.

The second term in the bracket is in-scattering: current carried by electrons that arrive from elsewhere.

**The ladder**

Let ϑ be the angle between k and k′. Averaging over both signs of ϑ replaces cosθ′ by cosϑ cosθ. The density of final states per spin, valley and area is m/(2πħ²); multiplied by 2π/ħ it gives m/ħ³. Let K(q) be the area times the squared phonon matrix element, and let ⟨ ⟩ denote the mean over ϑ. A single phonon energy links the energies E_n = E_0 + nħω, with 0 < E_0 < ħω, so

Γ_n τ_n − a_n τ_{n+1} − b_n τ_{n−1} = 1.

The upward part of Γ_n and the term fed from above are

u_n = (m/ħ³) N ⟨K⟩ (1−f_{n+1})/(1−f_n),
a_n = (m/ħ³) N ⟨K cosϑ⟩ (k_{n+1}/k_n)(1−f_{n+1})/(1−f_n).

The downward part of Γ_n and b_n follow by replacing N with N+1 and n+1 with n−1. On the lowest rung b_0 = 0. Ladders with different E_0 do not mix.

The naive scheme keeps the diagonal. It is right in this model if K does not depend on angle, since then ⟨K cosϑ⟩ = 0. Now take mainly forward scattering with slowly varying τ, and let ħω/E and ħω/kT both be much smaller than the typical angle ϑ. Then k′ ≈ k and τ′ ≈ τ give 1/τ ≈ Σ rate × (1−cosϑ), and the naive scheme overstates momentum loss by about ⟨K⟩/⟨K(1−cosϑ)⟩, which can be large. At still smaller angles the change of energy can no longer be neglected beside 1−cosϑ, and this estimate of the error becomes too large.

The full system costs little more. Cut the ladder at a high rung, dropping exchange with the rungs above, and eliminate upwards:

P_0 = Γ_0, R_0 = 1,
P_n = Γ_n − b_n a_{n−1}/P_{n−1},
R_n = 1 + b_n R_{n−1}/P_{n−1}.

Then τ = R/P on the top rung, and τ_n = (R_n + a_n τ_{n+1})/P_n going down.

For the mobility, let D be the density of states. The current density is e²F D∫(v²/2)τ(−f′)dE, with v²/2 = E/m. Integration by parts gives n = D∫f dE = D∫E(−f′)dE. Hence

μ = (e/m) ∫Eτ(−f′)dE / ∫E(−f′)dE.

The numbers below use 16 Gauss points for E_0, 600 angles between 0 and π, and rungs up to 0.75 eV.

**The sign of the error, and a cheap bound**

Multiply row n by w_n = E_n f_n(1−f_n). By the equilibrium balance the matrix becomes symmetric: w_n a_n = w_{n+1} b_{n+1}. Call it G − B, with G diagonal. With unit vectors s and s′ along the two wave vectors, its quadratic form is

Σ_n c_n ⟨K |k_nτ_n s − k_{n+1}τ_{n+1} s′|²⟩, c_n = (ħ²/2m)(m/ħ³)N f_n(1−f_{n+1}).

This is positive unless every τ_n vanishes. Changing the minus sign to plus shows that G + B is positive too. The eigenvalues of G⁻¹B therefore lie between −1 and 1, and the iteration

τ_n ← (1 + a_nτ_{n+1} + b_nτ_{n−1})/Γ_n,

started from 1/Γ_n, converges to the full solution.

If K falls with q, then K at ϑ exceeds K at π−ϑ for ϑ < π/2, so ⟨K cosϑ⟩ > 0 and a, b > 0. Every iteration then adds a positive amount, and dropping in-scattering underestimates τ on every rung. If K rises with q, a and b are negative and the first correction lowers the mobility. For falling K the sign of the error is therefore fixed. For rising K it is not: successive corrections alternate in sign, and the later ones can win when ħω is well above kT. With K ∝ q² and non-degenerate electrons, the naive mobility is about 31 % too high at ħω = 0.68kT but 13 % too low at ħω = 5kT.

Let μ₀ be the naive mobility and μ₁ the result of one iteration. Up to a common factor, μ = wᵀ(G−B)⁻¹w. For any trial x, the Cauchy–Schwarz inequality gives μ ≥ (wᵀx)²/[xᵀ(G−B)x]. Choose x = G⁻¹w, the naive solution. Then wᵀx = μ₀ and xᵀBx = μ₁ − μ₀, so

μ ≥ μ₀²/(2μ₀ − μ₁).

**The coupling of a real stack**

The coupling must come from electrostatics, since its angular shape decides the error. From the gate side the stack is: insulator of permittivity κ, interlayer (ε_o, thickness t), silicon film (ε_s, thickness L), and buried oxide (ε_o). The outer regions are taken as thick. The electron density across the film is ρ = (2/L)sin²(πz/L).

At distance s below the insulator, the interlayer potential is cosh qs + (κ/ε_o) sinh qs, which satisfies continuity of the normal displacement. Its logarithmic slope at s = t makes the upper side act on the film as a medium of permittivity

ε_t = ε_o(κ + ε_o tanh qt)/(ε_o + κ tanh qt).

Let x = qL, y = e^{−x}, p = 4π². With ρ = [1 − cos(2πz/L)]/L,

I = ∫ρe^{−qz}dz = (1−y)p/[x(x²+p)].

The potential of ρ in unbounded silicon, in units where it is h = ∫ρ(z′)e^{−q|z−z′|}dz′, solves −h″ + q²h = 2qρ. Its solution is

h = 2/x − 2x cos(2πz/L)/(x²+p) + C(e^{−qz} + e^{−q(L−z)}),

and h′(0) = q h(0) fixes C = −p/[x(x²+p)]. Averaging over ρ, where the cosine averages to −1/2, gives

S = 2/x + x/(x²+p) − 2pI/[x(x²+p)].

The interfaces add αe^{−qz} + βe^{−q(L−z)}. Matching displacement gives α = r_t(I+βy) and β = r_b(I+αy), with r_t = (ε_s−ε_t)/(ε_s+ε_t) and r_b = (ε_s−ε_o)/(ε_s+ε_o). Solving for α + β yields the electron interaction, with ε_v the vacuum permittivity:

V = e²/(2ε_vε_s q) · {S + I²(r_t + r_b + 2r_t r_b y)/(1 − r_t r_b y²)}.

Let κ fall from ε_L to ε_H through one transverse mode ω_T:

κ(ω) = ε_H + (ε_L−ε_H)ω_T²/(ω_T²−ω²).

V is a ratio of linear functions of κ, hence also of ω². It therefore has a single pole ω_q:

V(ω) = V_H − (V_H−V_L)ω_q²/(ω_q²−ω²),

where V_H and V_L use κ = ε_H and κ = ε_L. Exchange of a phonon with coupling K contributes −2Kħω_q/[(ħω_q)²−(ħω)²]. Equating the two,

K = ½ħω_q(V_H − V_L).

The pole lies at κ = −ε_u, where ε_u is the permittivity seen looking down from the insulator. It follows from two uses of the slab formula, first for the film on oxide and then for the interlayer on that result:

ω_q² = ω_T²(ε_L+ε_u)/(ε_H+ε_u).

A ladder needs one energy, so ω_q is fixed at the thermal wave number √(2mkT)/ħ.

The channel electrons screen this potential. Let Π be the density response, z = ħω + i0 and ε_q = ħ²q²/2m. Relabelling the final state in the usual sum gives Σf_k[1/(Δ−z) + 1/(Δ+z)], with Δ = ε_q + ħ²kq cosθ/m. The angular mean of 1/(c + b cosθ) is 1/√(c²−b²), here with b² = 4ε_qE. Integrating by parts in energy,

Π = D Σ_± ∫dE (−f′)[c_± − √(c_±²−4ε_qE)]/(2ε_q), c_± = ε_q ± z,

with the root taken as √(c−b)√(c+b). The screened coupling is K/|1+V_HΠ|². Setting ω = 0 in Π gives static screening. Neither form includes the shift of the phonon caused by its mixing with plasmons.

**A 3 nm silicon film**

The example is a (100) film at 300 K with n = 3×10¹² cm⁻², m = 0.19 free-electron masses, two valleys and t = 0.7 nm. Rough typical permittivities are 11.7 for silicon and 3.9 for the oxides. An HfO₂-like insulator is given ε_L = 22, ε_H = 6.6 and ħω_T = 12 meV, also rough. The phonon energy is then 17.6 meV.

At q = 0.1 nm⁻¹ the unscreened K is 46,300 meV²nm²; dynamic screening cuts it to 651, a factor of 71. At 1 nm⁻¹ it goes from 43.9 to 30.8, a factor of 1.4. Screening removes mainly the forward scattering.

With dynamic screening, the ladder starting at 8.8 meV has on its second rung Γ = 2.827, a = 0.637 and b = 0.282 ps⁻¹. The solution there is 0.667 ps, with 0.977 ps below and 0.959 ps above. The balance reads

2.827×0.667 − 0.637×0.959 − 0.282×0.977 ≈ 1.00.

The naive time is 1/2.827 = 0.354 ps, 47 % too short. Two rungs higher it is 0.504 ps instead of 1.345 ps, 63 % too short.

The mobilities limited by the remote phonon alone, in cm²/Vs, with errors relative to the full solution, are:

- no screening: full 1950, naive 196, error −90 %;
- static screening: full 15,400, naive 6090, error −60 %;
- dynamic screening: full 14,000, naive 4520, error −68 %.

Screening reduces the error but does not remove it. The unscreened entry is formal: ħ times the mean Γ, weighted as in the mobility, is 33 meV and exceeds the phonon energy, so separate golden-rule collisions are not justified. With dynamic screening this broadening is 1.4 meV.

One iteration raises 4520 to 7200, and the bound gives 4520²/(9040−7200) ≈ 11,100. Five iterations reach 11,600, still 18 % low. Direct elimination avoids this slow approach.

A tempting repair is to weight each out-scattering event by 1−cosϑ. The linearised equation shows what that assumes: v′τ′ = vτ, although the energy has changed. It gives 17,100 with dynamic screening, 22 % too high, and 3940 without screening, about twice the full result.

**What a device designer would see**

Other scattering dilutes the error. Add an isotropic elastic background with an energy-independent rate that alone would give 300 cm²/Vs. It enters Γ and not a or b. With dynamic screening the full mobility is 291 and the naive one 281, an error of −3.7 %. The loss blamed on the insulator, however, is about 19 instead of 8.6 cm²/Vs, an overstatement by a factor of 2.2. The factor depends on the background: a rate proportional to 1/E would make it 3.7, and one proportional to E 1.3. A small error in total mobility can thus hide a large error in the benefit expected from a different gate stack.

Interlayer thickness shows the same danger. With film and density fixed, no background, and the phonon energy recomputed, thicknesses of 0.5, 1 and 2 nm give full mobilities of 10,200, 21,200 and 61,900 cm²/Vs. The naive errors are −63, −73 and −82 %. The naive scheme therefore understates the gain from a thicker interlayer. This fits the derivation: a wider gap suppresses large q most and leaves more forward scattering.

Density matters through screening and through the filling of the band, which sets both the Pauli blocking and the energies of the electrons that carry the current. At 10¹¹ cm⁻² the dynamic result is 1770 cm²/Vs with an error of −87 %; at 10¹³ cm⁻² it is 52,500 with −65 %. The low-density value is as formal as the unscreened entry above, since its broadening of about 33 meV again exceeds the phonon energy. The high-density case strains the fixed density profile. Already at 3×10¹² cm⁻², the mean field en/(2ε_vε_s) = 0.23 MV/cm mixes in the second film state with a first-order amplitude of 0.09, and this grows in proportion to n. The electrons shift towards the gate. Including this in the density profile lowers the mobility from 14,000 to about 12,600 cm²/Vs, and at 10¹³ cm⁻² from 52,500 to about 35,000.

Beside a real transistor, 14,000 cm²/Vs is far above a usual silicon channel mobility, which is roughly a few hundred or less. It is the limit from one mechanism, and surface roughness and silicon's own phonons are represented only by the background. A 3 nm film is also thinner than many practical channels. Real gates have metal close by: an ideal metal behind 2 nm of insulator, which replaces κ by κ coth(2 nm × q), changes the result to 13,400 and the error to −71 %. A second insulator mode, with permittivity falling from 6.6 to 5.0 and a transverse energy of 48 meV, would alone allow 103,000. Adding inverse mobilities would suggest only about a 12 % reduction from it, but that rule is exact only when both relaxation times vary with energy in the same way. Solving the two modes together, with the second phonon energy set to three times the first (52.7 meV) so that they share a ladder, gives a reduction of about 37 %. These figures keep the oxide permittivity at 3.9, although SiO₂ has a vibration of its own near 55 meV. Near the energy of the second mode the oxide permittivity is about 8 to 9. Taken as a constant 8.7, it lowers the 103,000 to about 85,000 and raises the joint reduction by about 3 percentage points. But it rises steeply with frequency there, which reduces the weight of the pole: with that dependence included the second mode alone allows about 96,000 and the joint reduction stays near 37 %. Keeping also the tail of the first insulator mode in κ at this energy gives about 88,000 and 39 %. Interlayer phonons and phonon–plasmon mixing are not sized here. The sevenfold gap between the unscreened and dynamic results shows how strongly the absolute mobility depends on the treatment of screening.

Collisions between the electrons are also left out. In a parabolic band they conserve the total momentum, but they drive all electrons towards one drift velocity, and so towards the same τ at every energy. If they were much faster than the phonon exchange, the mobility with dynamic screening would fall from 14,000 to about 10,000 cm²/Vs, still more than twice the naive value. At a finite collision rate it lies between these two limits.

Other approximations have smaller or only partly known effects in this example. Between q = 0.05 and 1.5 nm⁻¹ the phonon energy spans 17.5 to 18.6 meV; using either end moves the mobility by at most about 2 %. Hard-wall levels, with a mass of 0.916 across the film for the occupied valleys and 0.19 for the others, put the next states 137 and 174 meV higher. Fermi filling would then leave only about 1.5 % of the electrons there. Real oxide barriers are finite, and the lighter mass lets the other valleys spread further into them. With barriers of 3 to 4 eV and an oxide mass of 0.3 to 0.5, those valleys lie only about 95 to 115 meV higher, and the higher states hold roughly 8 to 14 % of the electrons. The single subband is therefore a rough model of this film. In its solution, electrons more than 137 meV above the subband edge already carry about 13 % of the current, and scattering into the higher states, left out here, would affect them. A typical nonparabolicity of 0.5 eV⁻¹ changes the mass by 6 % at 62 meV, the mean energy with the mobility weight E(−f′), and by about 8 % at 84 meV, the mean energy weighted by the current. With screening and density held fixed, it lowers the mobility by about 7.5 %. These energies are counted from the subband edge; the confinement energy of about 46 meV would add roughly another 5 % to the mass. In a thicker film the levels move closer, intersubband transitions open, and the single ladder must become several coupled ones.
